**Field shift and nuclear radius at Z = 120**

For s1/2 and p1/2 electrons and a fixed nuclear charge shape, the leading isotope field shift follows the change of ⟨r²⟩^γ, where γ = √(1 − (Zα)²), Z is the nuclear charge number, α is the fine-structure constant and ⟨r²⟩ is the mean-square charge radius. The program finds one-electron Dirac energies by matching the decaying Coulomb solution to a power series inside the nucleus. It asserts the nonrelativistic limit, the closed 1s coefficient and the exponent 2γ for very small nuclei, and bounds the departure from the predicted radius dependence at real size. It also asserts that a shape change at equal ⟨r²⟩ has less than half the effect that a law in ⟨r^(2γ)⟩ would give. For the isotope shifts tested at Z = 120, it asserts that the linear formula is too large and that the power-law error is less than half as big. For 30 added neutrons the output shows 1s errors of 1.66% for the linear formula and 0.11% for the power law. At the same radii, the linear error grows from 0.15% at Z = 40 to 1.66% at Z = 120.

## Check in Python

```python
"""
Result under test: for s1/2 and p1/2 electrons the nuclear field shift between
isotopes of equal charge shape follows the change of <r^2>^gamma, that is of
(rms radius)^(2 gamma), gamma = sqrt(1 - (Z alpha)^2). The linear formula
F * delta<r^2> is too large by about (1 - gamma)/2 * delta<r^2>/<r^2>.

Symbols: zeta = Z alpha; kappa = -1 for s1/2, +1 for p1/2; n = principal number;
G, F = r times the large and small radial functions; E includes rest energy.
Internal units: hbar = c = electron mass = 1. Charge density inside the edge
radius R is proportional to 1 + c (r/R)^2; c = 0 is the uniform ball.
Energies are found by matching the exact decaying Dirac-Coulomb solution to a
power series inside the nucleus.
"""
from mpmath import mp, mpf, sqrt, hyperu, gamma as Gamma
from scipy import constants as const

mp.dps = 30
ALPHA = mpf(const.fine_structure)
LAMBDA_FM = mpf(const.hbar / (const.m_e * const.c) * 1e15)
MC2_EV = mpf(const.m_e * const.c**2 / const.e)


def exponent(Z):
    return sqrt(1 - (Z * ALPHA)**2)


def shape_moment(p, c):
    """<(r/R)^p> for the density 1 + c (r/R)^2."""
    norm = mpf(1) / 3 + mpf(c) / 5
    return (1 / (mpf(p) + 3) + c / (mpf(p) + 5)) / norm


def inside(zeta, kappa, R, E, c, mass=1):
    """G and F at the nuclear edge from the regular power series."""
    norm = mpf(1) / 3 + mpf(c) / 5
    phi = [1 + (mpf(1) / 6 + mpf(c) / 20) / norm,
           -1 / (6 * norm), -mpf(c) / (20 * norm)]
    terms = 44
    G = [mpf(0)] * terms
    F = [mpf(0)] * terms
    if kappa == -1:
        G[1] = mpf(1)
    else:
        F[1] = mpf(1)
    for k in range(1, terms):
        pot_F = mpf(0)
        pot_G = mpf(0)
        for j in range(3):
            i = k - 1 - 2 * j
            if i >= 0:
                pot_F += zeta * phi[j] * F[i]
                pot_G += zeta * phi[j] * G[i]
        if k + kappa != 0:
            G[k] = (R * (E + mass) * F[k - 1] + pot_F) / (k + kappa)
        if k - kappa != 0:
            F[k] = -(R * (E - mass) * G[k - 1] + pot_G) / (k - kappa)
    return sum(G), sum(F)


def outside(zeta, kappa, R, E):
    """G and F (common factor dropped) of the decaying Coulomb solution."""
    lam = sqrt(1 - E * E)
    g = sqrt(1 - zeta**2)
    a = g - zeta * E / lam
    x = 2 * lam * R
    u0 = hyperu(a, 2 * g + 1, x)
    u1 = (zeta / lam + kappa) * hyperu(a + 1, 2 * g + 1, x)
    return sqrt(1 + E) * (u0 + u1), -sqrt(1 - E) * (u0 - u1)


def point_energy(Z, n):
    return 1 / sqrt(1 + (Z * ALPHA / (n - 1 + exponent(Z)))**2)


def level(Z, n, kappa, rms, c=0):
    """Energy of the finite-nucleus state, by the secant method."""
    zeta = Z * ALPHA
    R = rms / sqrt(shape_moment(2, c))

    def mismatch(E):
        Gi, Fi = inside(zeta, kappa, R, E, c)
        Go, Fo = outside(zeta, kappa, R, E)
        return Fo * Gi - Go * Fi

    E0 = point_energy(Z, n)
    step = (1 - E0) / 1000
    Ea, Eb = E0 + step, E0 + 2 * step
    fa, fb = mismatch(Ea), mismatch(Eb)
    for _ in range(40):
        if fb == fa:
            break
        Ec = Eb - fb * (Eb - Ea) / (fb - fa)
        Ea, fa = Eb, fb
        Eb, fb = Ec, mismatch(Ec)
        if abs(Eb - Ea) < mpf(10)**(-25):
            break
    assert abs(Eb - Ea) < mpf(10)**(-21), "root search did not converge"
    return Eb


def edge_mixing(Z, kappa):
    """tau: irregular over regular amplitude at the edge, massless interior."""
    zeta, g = Z * ALPHA, exponent(Z)
    Gi, Fi = inside(zeta, kappa, mpf(1), mpf(0), 0, mass=0)
    q = Fi / Gi
    return (kappa + g - zeta * q) / (zeta * q - kappa + g)


def closed_shift_1s(Z, rms):
    """Leading-order 1s shift from the point-nucleus energy, uniform ball."""
    zeta, g = Z * ALPHA, exponent(Z)
    R = rms * sqrt(mpf(5) / 3)
    a0_squared = (1 + g) / 2 * (2 * zeta)**(2 * g + 1) / Gamma(2 * g + 1)
    return -2 * g / zeta * a0_squared * edge_mixing(Z, -1) * R**(2 * g)


def show(label, value, unit="", digits=6):
    print(f"{label}: {float(value):.{digits}g} {unit}".rstrip())


Z = 120
A_REF = 300
g = exponent(Z)
STATES = {"1s": (1, -1), "2s": (2, -1), "2p1/2": (2, 1), "8s": (8, -1)}


def mean_square(A):
    edge = mpf("1.2") * mpf(A)**(mpf(1) / 3) / LAMBDA_FM
    return mpf(3) / 5 * edge**2


y_ref = mean_square(A_REF)
rms_ref = sqrt(y_ref)
show("Z", Z)
show("Z alpha", Z * ALPHA)
show("gamma", g)
show("2 gamma", 2 * g)
show("Reduced Compton wavelength", LAMBDA_FM, "fm")
show("Edge radius, A=300", rms_ref * sqrt(mpf(5) / 3) * LAMBDA_FM, "fm")
show("Mean-square radius, A=300", y_ref * LAMBDA_FM**2, "fm^2")

# Nonrelativistic limit of the energy solver.
small_rms = 1 / LAMBDA_FM
exact_H = level(1, 1, -1, small_rms) - point_energy(1, 1)
nonrel = mpf(2) / 3 * ALPHA**4 * small_rms**2
show("Z=1, rms 1 fm: exact/nonrelativistic shift", exact_H / nonrel)
assert abs(exact_H / nonrel - 1) < 0.01

# Closed coefficient and exponent in the limit of a small nucleus.
tiny = rms_ref / 10000
for Zt in (60, 120):
    ratio = (level(Zt, 1, -1, tiny) - point_energy(Zt, 1)) / closed_shift_1s(Zt, tiny)
    show(f"Small nucleus, Z={Zt}: exact/closed 1s shift", ratio, digits=7)
    assert abs(ratio - 1) < 2e-3
for name, (n, kappa) in STATES.items():
    E0 = point_energy(Z, n)
    p = mp.log((level(Z, n, kappa, 2 * tiny) - E0)
               / (level(Z, n, kappa, tiny) - E0)) / mp.log(2)
    show(f"Small nucleus, {name}: exponent of rms radius", p)
    assert abs(p - 2 * g) < 2e-3

# Real nuclear size.
E0_1s = point_energy(Z, 1)
shift_1s = level(Z, 1, -1, rms_ref) - E0_1s
show("tau for 1s", edge_mixing(Z, -1))
show("1s total size shift, exact, A=300", shift_1s * MC2_EV, "eV")
show("1s total size shift, closed law, A=300",
     closed_shift_1s(Z, rms_ref) * MC2_EV, "eV")

# Running of the field-shift factor F = dE/d<r^2> with <r^2>.
show("Predicted dlnF/dln<r^2> = gamma-1", g - 1)
h = mpf("0.001")
for name, (n, kappa) in STATES.items():
    Em, Ec, Ep = [level(Z, n, kappa, sqrt(y_ref * (1 + d))) for d in (-h, 0, h)]
    slope = 2 * (Ep - 2 * Ec + Em) / (h * (Ep - Em))
    show(f"Exact dlnF/dln<r^2>, {name}", slope, digits=4)
    assert abs(slope - (g - 1)) < 0.15

# Shape change at equal rms radius: uniform ball to rounded density.
shape_exact = (level(Z, 1, -1, rms_ref, c=-1) - E0_1s) / shift_1s - 1
reduced = [shape_moment(2 * g, c) / shape_moment(2, c)**g for c in (0, -1)]
shape_moment_law = reduced[1] / reduced[0] - 1
show("Shape change, exact change of 1s size shift", 100 * shape_exact, "%", 4)
show("Shape change, if <r^(2 gamma)> ruled", 100 * shape_moment_law, "%", 4)
assert abs(shape_exact) < 0.5 * abs(shape_moment_law)

# Isotope shifts: both formulas calibrated on the pair A = 300, 302.
y_cal = mean_square(A_REF + 2)
for dN in (2, 10, 20, 30):
    show(f"delta<r^2>, +{dN} neutrons",
         (mean_square(A_REF + dN) - y_ref) * LAMBDA_FM**2, "fm^2")
for name, (n, kappa) in STATES.items():
    E_ref = level(Z, n, kappa, rms_ref)
    dE_cal = level(Z, n, kappa, sqrt(y_cal)) - E_ref
    F_lin = dE_cal / (y_cal - y_ref)
    K_pow = dE_cal / (y_cal**g - y_ref**g)
    if name == "1s":
        show("1s shift, +2 neutrons", dE_cal * MC2_EV, "eV")
        show("1s linear factor F", F_lin * MC2_EV / LAMBDA_FM**2, "eV/fm^2")
    for dN in (10, 20, 30):
        y = mean_square(A_REF + dN)
        dE = level(Z, n, kappa, sqrt(y)) - E_ref
        err_lin = F_lin * (y - y_ref) / dE - 1
        err_pow = K_pow * (y**g - y_ref**g) / dE - 1
        assert err_lin > 0 and abs(err_pow) < 0.5 * err_lin
        if name == "1s" or dN == 30:
            print(f"{name}, +{dN} neutrons: exact {float(dE * MC2_EV):.6g} eV, "
                  f"linear error {float(100 * err_lin):.3f} %, "
                  f"power-law error {float(100 * err_pow):.3f} %")
    if name == "1s":
        dE_30 = dE
        y_30 = y
        found_lin = dE / F_lin
        found_pow = (y_ref**g + dE / K_pow)**(1 / g) - y_ref
        assert found_lin < y - y_ref
        assert abs(found_pow - (y - y_ref)) < abs(found_lin - (y - y_ref))
        show("+30 neutrons: delta<r^2> from linear formula",
             found_lin * LAMBDA_FM**2, "fm^2")
        show("+30 neutrons: delta<r^2> from power law",
             found_pow * LAMBDA_FM**2, "fm^2")

x, x_cal = y_30 / y_ref - 1, y_cal / y_ref - 1
full = x / ((1 + x)**g - 1) * ((1 + x_cal)**g - 1) / x_cal - 1
show("+30 neutrons: predicted linear error, full ratio", 100 * full, "%", 4)
show("+30 neutrons: predicted linear error, leading term",
     100 * (1 - g) * (x - x_cal) / 2, "%", 4)

# Growth of the linear error with Z, same radii for every Z.
errors = []
for Zt in (40, 80, 100, 120):
    Er, Ec, Ef = [level(Zt, 1, -1, sqrt(y)) for y in (y_ref, y_cal, y_30)]
    err = (Ec - Er) / (y_cal - y_ref) * (y_30 - y_ref) / (Ef - Er) - 1
    errors.append(err)
    show(f"Same radii, Z={Zt}: 1s linear error", 100 * err, "%", 4)
assert all(b > a for a, b in zip(errors, errors[1:]))

# Rough scale for the omitted recoil: binding energy times change of m/M.
# Single recoil terms such as <p^2>/2M can change by several times this amount.
m_over_u = mpf(const.m_e / const.atomic_mass)
recoil = (1 - E0_1s) * m_over_u * (mpf(1) / A_REF - mpf(1) / (A_REF + 30))
show("Rough recoil scale, 1s, +30 neutrons", recoil * MC2_EV, "eV", 2)
assert recoil < 0.01 * dE_30

print("verified")
```

Printed output:

```
Z: 120
Z alpha: 0.875682
gamma: 0.482888
2 gamma: 0.965775
Reduced Compton wavelength: 386.159 fm
Edge radius, A=300: 8.0332 fm
Mean-square radius, A=300: 38.7193 fm^2
Z=1, rms 1 fm: exact/nonrelativistic shift: 1.00057
Small nucleus, Z=60: exact/closed 1s shift: 0.9999987
Small nucleus, Z=120: exact/closed 1s shift: 0.9999814
Small nucleus, 1s: exponent of rms radius: 0.965752
Small nucleus, 2s: exponent of rms radius: 0.965742
Small nucleus, 2p1/2: exponent of rms radius: 0.965765
Small nucleus, 8s: exponent of rms radius: 0.96574
tau for 1s: -0.158544
1s total size shift, exact, A=300: 4552.87 eV
1s total size shift, closed law, A=300: 4801.81 eV
Predicted dlnF/dln<r^2> = gamma-1: -0.517112
Exact dlnF/dln<r^2>, 1s: -0.5535
Exact dlnF/dln<r^2>, 2s: -0.5704
Exact dlnF/dln<r^2>, 2p1/2: -0.538
Exact dlnF/dln<r^2>, 8s: -0.5666
Shape change, exact change of 1s size shift: -0.2884 %
Shape change, if <r^(2 gamma)> ruled: -1.402 %
delta<r^2>, +2 neutrons: 0.171895 fm^2
delta<r^2>, +10 neutrons: 0.855719 fm^2
delta<r^2>, +20 neutrons: 1.70228 fm^2
delta<r^2>, +30 neutrons: 2.54008 fm^2
1s shift, +2 neutrons: 9.33481 eV
1s linear factor F: 54.3052 eV/fm^2
1s, +10 neutrons: exact 46.2456 eV, linear error 0.485 %, power-law error 0.032 %
1s, +20 neutrons: exact 91.4548 eV, linear error 1.080 %, power-law error 0.071 %
1s, +30 neutrons: exact 135.682 eV, linear error 1.664 %, power-law error 0.109 %
+30 neutrons: delta<r^2> from linear formula: 2.49851 fm^2
+30 neutrons: delta<r^2> from power law: 2.53727 fm^2
2s, +30 neutrons: exact 34.7423 eV, linear error 1.715 %, power-law error 0.160 %
2p1/2, +30 neutrons: exact 10.7127 eV, linear error 1.617 %, power-law error 0.063 %
8s, +30 neutrons: exact 0.456299 eV, linear error 1.704 %, power-law error 0.148 %
+30 neutrons: predicted linear error, full ratio: 1.553 %
+30 neutrons: predicted linear error, leading term: 1.581 %
Same radii, Z=40: 1s linear error: 0.1493 %
Same radii, Z=80: 1s linear error: 0.6129 %
Same radii, Z=100: 1s linear error: 1.027 %
Same radii, Z=120: 1s linear error: 1.664 %
Rough recoil scale, 1s, +30 neutrons: 0.044 eV
verified
```
